# Field Attenuation in a Junction-Barrier Schottky Slot: a program that tests the result

```python
"""
Field shielding in a junction-barrier Schottky slot.

Result under test: between grounded walls a distance w apart, without space
charge, the slowest field mode falls as exp(-pi*depth/w), hence exp(-pi) at
depth w. For thin walls its mouth field equals the drift field E0. A metal
contact at that depth doubles the field there.

Symbols: x across the slot, y into the drift region, mouth at y = 0,
phi = potential, field = dphi/dy on the slot axis, wall = wall width,
ratio = permittivity across the slot / permittivity along it.
The solvers measure length in slot widths.
"""
import numpy as np
from mpmath import catalan
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def solve_cell(n, wall, depth, height, drift_field,
               charge=0.0, wall_potential=0.0, ratio=1.0):
    """Finite-volume Poisson solution in half a period; n cells per slot width.

    drift_field is the far field extrapolated to y = 0; charge = rho/eps.
    Returns phi[x index, y index] and the index of the mouth row.
    """
    h = 1.0 / n
    edge = n // 2
    nx = edge + int(round(wall * n / 2)) + 1
    mouth = int(round(depth * n))
    ny = mouth + int(round(height * n)) + 1
    column = np.ones(nx)
    column[[0, -1]] = 0.5
    row = np.ones(ny)
    row[-1] = 0.5
    index = np.arange(nx * ny).reshape(nx, ny)
    first = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    second = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    link = np.concatenate([
        (ratio * np.ones((nx - 1, 1)) * row[None, :]).ravel(),
        (column[:, None] * np.ones((1, ny - 1))).ravel()])
    matrix = coo_matrix(
        (np.concatenate([link, link, -link, -link]),
         (np.concatenate([first, second, first, second]),
          np.concatenate([first, second, second, first]))),
        shape=(nx * ny, nx * ny)).tocsr()
    source = charge * h**2 * column[:, None] * row[None, :]
    source[:, -1] += (drift_field - charge * height) * h * column
    fixed = np.zeros((nx, ny), dtype=bool)
    fixed[:, 0] = True
    fixed[edge:, :mouth + 1] = True
    phi = np.zeros((nx, ny))
    phi[edge:, :mouth + 1] = wall_potential
    known = np.flatnonzero(fixed.ravel())
    free = np.flatnonzero(~fixed.ravel())
    flat = phi.ravel()
    rhs = source.ravel()[free] - matrix[free][:, known] @ flat[known]
    flat[free] = spsolve(matrix[free][:, free].tocsc(), rhs)
    return flat.reshape(nx, ny), mouth


def axis_field(phi, mouth, n, depth):
    j = mouth - int(round(depth * n))
    return (phi[0, j + 1] - phi[0, j - 1]) * n / 2


def contact_field(phi, n):
    return (-3 * phi[0, 0] + 4 * phi[0, 1] - phi[0, 2]) * n / 2


def mode_matching(wall, depth, slot_modes, outer_modes):
    """Contact field on the axis divided by the far drift field."""
    period = 1.0 + wall
    k = (2 * np.arange(1, slot_modes + 1) - 1) * np.pi
    q = 2 * np.pi * np.arange(1, outer_modes + 1) / period
    overlap = 0.5 * (np.sinc((k[:, None] + q) / (2 * np.pi))
                     + np.sinc((k[:, None] - q) / (2 * np.pi)))
    matrix = (overlap * (2 * q / period)) @ overlap.T
    matrix += np.diag(0.5 * k / np.tanh(k * depth))
    amplitude = np.linalg.solve(matrix, 2 * np.sin(k / 2) / k)
    # 1/sinh written with decaying exponentials to avoid overflow
    inverse_sinh = 2 * np.exp(-k * depth) / (1 - np.exp(-2 * k * depth))
    return float(np.sum(amplitude * k * inverse_sinh))


bare = np.exp(-np.pi)

# Decay rate, with and without permittivity anisotropy
decay_rates = {}
for ratio in (1.0, 0.6):
    phi, mouth = solve_cell(80, 0.0, 4.0, 2.0, 1.0, ratio=ratio)
    rate = np.log(axis_field(phi, mouth, 80, 1.5)
                  / axis_field(phi, mouth, 80, 2.5))
    decay_rates[ratio] = rate
    assert abs(rate / (np.pi * np.sqrt(ratio)) - 1) < 2e-3

# Thin-wall amplitude: the wall tip gives an error linear in the grid step,
# which is removed by extrapolation from two grids
deep, at_mouth = [], []
for n in (40, 80):
    phi, mouth = solve_cell(n, 0.0, 3.0, 2.0, 1.0)
    deep.append(axis_field(phi, mouth, n, 1.0))
    at_mouth.append(axis_field(phi, mouth, n, 0.0))
deep_numeric = 2 * deep[1] - deep[0]
mouth_numeric = 2 * at_mouth[1] - at_mouth[0]
deep_exact = bare / np.sqrt(1 + bare**2)
assert abs(deep_numeric / deep_exact - 1) < 0.01
assert abs(mouth_numeric * np.sqrt(2) - 1) < 0.01


# First-mode amplitude of the conformal solution, by quadrature at the mouth
def mapped_potential(x):
    return np.arccos(np.exp(-1j * np.pi * x)).imag / np.pi


projection = 2 * quad(lambda x: mapped_potential(x) * np.sin(np.pi * x),
                      0, 1, limit=200)[0]
assert abs(projection * np.pi - 1) < 1e-5

# Contact doubling and the two limits of wall width
thin_contact = mode_matching(0.0, 1.0, 150, 3000)
wide_contact = mode_matching(20.0, 1.0, 60, 15000)
assert abs(thin_contact / (2 * bare) - 1) < 0.01
assert abs(wide_contact / (2 * bare * 2 / np.e) - 1) < 0.01

# Donor charge and wall offset at the contact of a deep slot
donor_coefficient = float(4 * catalan / np.pi**2)
phi, mouth = solve_cell(80, 0.0, 3.0, 2.0, 0.0, charge=1.0)
donor_numeric = contact_field(phi, 80)
assert abs(donor_numeric / donor_coefficient - 1) < 0.005
phi, mouth = solve_cell(80, 0.0, 3.0, 2.0, 0.0, wall_potential=-1.0)
offset_numeric = contact_field(phi, 80)
assert abs(offset_numeric / -2.0 - 1) < 0.005

# Worked example: rough parameters of a 4H silicon carbide diode
width_um = 1.0
depth_um = 1.0
wall_um = 1.0
drift_mv = 1.5              # MV/cm
donors_cm3 = 3e15
eps_along, eps_across = 10.0, 9.7
barrier_ev = 1.2
wall_band_ev = 3.0          # conduction edge above Fermi level in p wall
mass_ratio = 0.33           # along the current direction
breakdown_mv = 2.5          # rough, MV/cm
per_mv = 100.0              # V/um in one MV/cm

offset_v = wall_band_ev - barrier_ev
slope = (const.e * donors_cm3 * 1e6
         / (eps_along * const.epsilon_0)) * 1e-12      # V/um^2
drift = drift_mv * per_mv
depletion_um = drift / slope
reverse_v = drift**2 / (2 * slope)
pinch_v = slope * width_um**2 / 8
grid = 80


def example(charge=0.0, offset=0.0, ratio=1.0):
    phi, mouth = solve_cell(grid, wall_um / width_um, depth_um / width_um,
                            2.0, drift * width_um, charge * width_um**2,
                            -offset, ratio)
    return contact_field(phi, grid) / width_um / per_mv, phi, mouth


anisotropy = eps_across / eps_along
field_wall = example()[0]
field_donor = example(charge=slope)[0]
field_offset = example(charge=slope, offset=offset_v)[0]
field_full, phi_full, mouth = example(slope, offset_v, anisotropy)
matched = mode_matching(wall_um / width_um, depth_um / width_um, 100, 4000)
assert abs(field_wall / (matched * drift_mv) - 1) < 0.015
assert 2 / np.e < matched / (2 * bare) < 1
assert field_donor > field_wall and field_offset < field_donor
assert field_full > field_offset > 0

# Field near, not at, the sharp wall corner
step = int(round(0.1 * grid))
i, j = grid // 2 - step, mouth + step
gradient = np.array([phi_full[i + 1, j] - phi_full[i - 1, j],
                     phi_full[i, j + 1] - phi_full[i, j - 1]]) * grid / 2
corner_mv = np.linalg.norm(gradient) / width_um / per_mv
corner_distance = np.sqrt(2) * step / grid * width_um


def image_lowering(field_mv):
    return np.sqrt(const.e * field_mv * 1e8
                   / (4 * np.pi * eps_along * const.epsilon_0))


def tunnel_exponent(field_mv, temperature):
    force = const.e * field_mv * 1e8
    thermal = const.k * temperature
    mass = mass_ratio * const.m_e
    return (const.hbar * force)**2 / (24 * mass * thermal**3)


def tunnel_optimum(field_mv, temperature):
    """Numerical maximum of thermal occupation times WKB transmission."""
    force = const.e * field_mv * 1e8
    thermal = const.k * temperature
    mass = mass_ratio * const.m_e

    def negative_exponent(energy_ev):
        energy = energy_ev * const.e
        integral = quad(lambda s: np.sqrt(1 - s), 0, 1)[0]
        action = (2 * energy / force * np.sqrt(2 * mass * energy)
                  / const.hbar * integral)
        return action - energy / thermal

    best = minimize_scalar(negative_exponent, bounds=(0, barrier_ev),
                           method="bounded", options={"xatol": 1e-9})
    return -best.fun, best.x


exponent_numeric, optimum_ev = tunnel_optimum(drift_mv, 300.0)
assert abs(exponent_numeric / tunnel_exponent(drift_mv, 300.0) - 1) < 1e-4
assert 0 < optimum_ev < 0.99 * barrier_ev


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("exp(-pi), deep-slot attenuation", bare, digits=5)
show("thin-wall axis field at depth w / E0, exact", deep_exact, digits=5)
show("same, Poisson grid", deep_numeric, digits=5)
show("mouth axis field / E0, Poisson grid", mouth_numeric)
show("decay rate times w, Poisson grid", decay_rates[1.0], digits=5)
show("decay rate times w, permittivity ratio 0.6", decay_rates[0.6])
show("first-mode mouth field / E0, quadrature", projection * np.pi, digits=6)
show("contact factor 2 exp(-pi)", 2 * bare)
show("contact / total first-mode mouth field, sech(pi)", 1 / np.cosh(np.pi))
show("thin-wall contact / E0, mode matching", thin_contact)
show("wide-wall amplitude limit 2/e", 2 / np.e)
show("wall = 20 w contact field / thin-wall estimate, mode matching", wide_contact / (2 * bare))
show("donor coefficient 4G/pi^2", donor_coefficient)
show("donor coefficient, Poisson grid", donor_numeric)
show("wall-offset coefficient, Poisson grid", offset_numeric)
show("slot width", width_um, "um")
show("slot depth", depth_um, "um")
show("wall width", wall_um, "um")
show("drift field at junction plane", drift_mv, "MV/cm")
show("donor density", donors_cm3, "cm^-3")
show("relative permittivity along slot", eps_along)
show("relative permittivity across slot", eps_across)
show("Schottky barrier", barrier_ev, "eV")
show("conduction edge above Fermi level in wall", wall_band_ev, "eV")
show("wall potential below metal", offset_v, "V")
show("tunnelling mass / electron mass", mass_ratio)
show("depletion width", depletion_um, "um", 3)
show("reverse voltage, triangular drift field", reverse_v, "V", 3)
show("donor potential across slot, from permittivity along it", pinch_v, "V", 3)
show("bare deep-slot field", bare * drift_mv, "MV/cm", 3)
show("simple contact field, thin walls", 2 * bare * drift_mv, "MV/cm", 3)
show("contact field / thin-wall estimate, example wall width", matched / (2 * bare), "", 3)
show("contact field with finite walls", field_wall, "MV/cm", 3)
show("contact field, donors added", field_donor, "MV/cm", 3)
show("contact field, wall offset added", field_offset, "MV/cm", 3)
show("contact field, anisotropy added", field_full, "MV/cm", 3)
show("deep-slot donor estimate",
     donor_coefficient * slope * width_um / per_mv, "MV/cm", 3)
show("deep-slot offset estimate", -2 * offset_v / width_um / per_mv,
     "MV/cm", 3)
show("deep-slot attenuation with example anisotropy",
     np.exp(-np.pi * np.sqrt(anisotropy)), "", 3)
show("corner sampling distance", corner_distance, "um", 3)
show("field that far from sharp corner, on diagonal over slot", corner_mv, "MV/cm", 3)
show("rough breakdown field", breakdown_mv, "MV/cm", 2)
show("image lowering, unshielded, from permittivity along slot", image_lowering(drift_mv), "eV", 3)
show("image lowering, slot, from permittivity along it", image_lowering(field_full), "eV", 3)
for temperature in (300.0, 448.0):
    show(f"tunnel exponent, unshielded, {temperature:.0f} K",
         tunnel_exponent(drift_mv, temperature), "", 3)
    show(f"tunnel exponent, slot, {temperature:.0f} K",
         tunnel_exponent(field_full, temperature), "", 3)
show("optimum tunnelling energy below top, unshielded, 300 K",
     optimum_ev, "eV", 3)
print("finished without a failed check")
```

Printed output:

```
exp(-pi), deep-slot attenuation: 0.043214
thin-wall axis field at depth w / E0, exact: 0.043174
same, Poisson grid: 0.043133
mouth axis field / E0, Poisson grid: 0.7071
decay rate times w, Poisson grid: 3.1411
decay rate times w, permittivity ratio 0.6: 2.432
first-mode mouth field / E0, quadrature: 1
contact factor 2 exp(-pi): 0.08643
contact / total first-mode mouth field, sech(pi): 0.08627
thin-wall contact / E0, mode matching: 0.0862
wide-wall amplitude limit 2/e: 0.7358
wall = 20 w contact field / thin-wall estimate, mode matching: 0.7352
donor coefficient 4G/pi^2: 0.3712
donor coefficient, Poisson grid: 0.3711
wall-offset coefficient, Poisson grid: -2.002
slot width: 1 um
slot depth: 1 um
wall width: 1 um
drift field at junction plane: 1.5 MV/cm
donor density: 3e+15 cm^-3
relative permittivity along slot: 10
relative permittivity across slot: 9.7
Schottky barrier: 1.2 eV
conduction edge above Fermi level in wall: 3 eV
wall potential below metal: 1.8 V
tunnelling mass / electron mass: 0.33
depletion width: 27.6 um
reverse voltage, triangular drift field: 2.07e+03 V
donor potential across slot, from permittivity along it: 0.679 V
bare deep-slot field: 0.0648 MV/cm
simple contact field, thin walls: 0.13 MV/cm
contact field / thin-wall estimate, example wall width: 0.769
contact field with finite walls: 0.0994 MV/cm
contact field, donors added: 0.119 MV/cm
contact field, wall offset added: 0.0828 MV/cm
contact field, anisotropy added: 0.0884 MV/cm
deep-slot donor estimate: 0.0202 MV/cm
deep-slot offset estimate: -0.036 MV/cm
deep-slot attenuation with example anisotropy: 0.0453
corner sampling distance: 0.141 um
field that far from sharp corner, on diagonal over slot: 1.53 MV/cm
rough breakdown field: 2.5 MV/cm
image lowering, unshielded, from permittivity along slot: 0.147 eV
image lowering, slot, from permittivity along it: 0.0357 eV
tunnel exponent, unshielded, 300 K: 12.5
tunnel exponent, slot, 300 K: 0.0435
tunnel exponent, unshielded, 448 K: 3.76
tunnel exponent, slot, 448 K: 0.0131
optimum tunnelling energy below top, unshielded, 300 K: 0.972 eV
finished without a failed check
```
